# Dopant build-up in a continuously replenished Czochralski melt: a program that tests the result

```python
"""
Dopant in a Czochralski melt of constant volume, replenished by solid feed.
Result under test:
    C_L(V) = C_f/k + (C_L0 - C_f/k) exp(-V/Vstar),   Vstar = V_m/k
The melt tends to C_f/k and the crystal, C_s = k C_L, tends to C_f.
V    grown crystal volume (cm^3)      V_m  melt volume (cm^3)
C_L  atoms per liquid volume          C_s  atoms per crystal volume
C_f  atoms per volume of solid feed   C_L0 initial melt concentration
k    C_s/C_L at the interface         r    solid density / liquid density
All concentrations are held in units of 1e18 cm^-3.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import N_A

# Rough typical or round inputs: sulfur-doped InP
rho_s, rho_l = 4.80, 5.05          # g/cm^3
r = rho_s / rho_l
V_m = 200.0                        # cm^3
k = 0.5
C_f = 2.0                          # 1e18 cm^-3
crystal_diameter = 7.5             # cm
crucible_diameter = 12.0           # cm
growth_rate = 1.0 / 3600.0         # cm/s
delta, D_liquid = 0.02, 5e-5       # cm, cm^2/s
exchange_time = 600.0              # s, renewal of half the melt
D_solid = 1e-9                     # cm^2/s, generous assumed value
expansion, cooling = 4.6e-6, 1000.0  # 1/K, K
molar_InP, molar_S = 145.79, 32.06   # g/mol

area = np.pi * crystal_diameter**2 / 4
free_area = np.pi * crucible_diameter**2 / 4 - area
Q = area * growth_rate             # grown volume per time, cm^3/s
Vstar = V_m / k
C_L0 = C_f / r                     # melt made from the feed itself


def melt_law(V, kk, start):
    return C_f / kk + (start - C_f / kk) * np.exp(-kk * V / V_m)


def integrate(rhs, end, start, **options):
    sol = solve_ivp(rhs, (0.0, end), start, method="LSODA",
                    rtol=1e-9, atol=1e-11, **options)
    assert sol.success
    return sol


def count_parcels(kk, start, feed_per_gram, V_end, n):
    """Freeze thin slices and add pellets of equal mass, counting atoms."""
    dV = V_end / n
    mass = rho_l * V_m
    atoms = start * V_m
    in_crystal = 0.0
    for _ in range(n):
        slice_atoms = kk * atoms / (mass / rho_l) * dV
        atoms -= slice_atoms
        in_crystal += slice_atoms
        mass -= rho_s * dV
        pellet = rho_l * V_m - mass      # mass that restores the volume
        mass += pellet
        atoms += feed_per_gram * pellet
    return atoms / (mass / rho_l), in_crystal


# Main law against atom counting; slices of finite size cause O(dV) error
solid_feed = C_f / rho_s
for kk, start in ((k, C_L0), (0.05, 0.0), (1.4, 5.0), (k, C_f / k)):
    for scales in (0.5, 1.0, 3.0):
        V_end = scales * V_m / kk
        counted, _ = count_parcels(kk, start, solid_feed, V_end, 30000)
        assert abs(counted / melt_law(V_end, kk, start) - 1) < 2e-4

# Stored atoms equal the integrated shortfall of the crystal
V_long = 18 * Vstar
final_melt, in_crystal = count_parcels(k, C_L0, solid_feed, V_long, 100000)
stored = V_m * (C_f / k - C_L0)
assert abs(final_melt * k / C_f - 1) < 1e-6
assert abs((C_f * V_long - in_crystal) / stored - 1) < 1e-5

# Liquid feed with C_f atoms per liquid volume has another limit
liquid_limit, _ = count_parcels(k, C_L0, C_f / rho_l, V_long, 100000)
assert abs(liquid_limit / (r * C_f / k) - 1) < 1e-6

# Grown volume needed to come within 5 percent of the limit
eps = 0.05
V_eps = Vstar * np.log(abs(1 - k * C_L0 / C_f) / eps)
counted, _ = count_parcels(k, C_L0, solid_feed, V_eps, 60000)
assert abs((1 - k * counted / C_f) / eps - 1) < 1e-3

# A strongly varying growth rate leaves the law in V unchanged
T = Vstar / Q


def varying_rate(t, y):
    rate = Q * (1 + 0.8 * np.sin(9 * t / T))
    return [rate, rate * (C_f - k * y[1]) / V_m]


sol = integrate(varying_rate, 2 * T, [0.0, C_L0], max_step=T / 50)
assert np.max(np.abs(sol.y[1] / melt_law(sol.y[0], k, C_L0) - 1)) < 1e-6


# Partial replenishment: a fraction f of the lost mass is replaced
def partial_law(V, f):
    loss = r * (1 - f)
    limit = f * C_f / (k - loss)
    ratio = 1 - loss * V / V_m
    return limit + (C_L0 - limit) * ratio**(k / loss - 1)


V_batch = 0.8 * V_m / r            # 80 percent of the charge frozen
for f, V_end in ((0.99, 3 * Vstar), (0.7, Vstar), (0.0, V_batch)):
    def atoms_and_volume(V, y, f=f):
        return [f * C_f - k * y[0] / y[1], -r * (1 - f)]
    sol = integrate(atoms_and_volume, V_end, [C_L0 * V_m, V_m])
    numeric = sol.y[0, -1] / sol.y[1, -1]
    assert abs(numeric / partial_law(V_end, f) - 1) < 1e-6


# Diffusion layer: integrate the flux balance outward from the interface
def k_effective(v):
    decay = np.exp(-r * v * delta / D_liquid)
    return k / (k / r + (1 - k / r) * decay)


for v in (growth_rate, 10 * growth_rate):
    sol = integrate(lambda z, c: [v * (k - r * c[0]) / D_liquid],
                    delta, [1.0])
    # at z = 0 the flux v*k*C(0) enters the crystal, with C(0) = 1
    sol = integrate(lambda z, c: [v * (k * 1.0 - r * c[0]) / D_liquid],
                    delta, [1.0], max_step=delta / 20)
    assert abs(k / sol.y[0, -1] / k_effective(v) - 1) < 1e-7
k_eff = k_effective(growth_rate)

# Evaporation: loss velocity that lowers the crystal limit by 5 percent
e_loss = k * (1 / 0.95 - 1)
h_loss = e_loss * Q / free_area


def evaporating(t, c):
    return [(Q * C_f - Q * k * c[0] - h_loss * free_area * c[0]) / V_m]


sol = integrate(evaporating, T, [C_L0])
assert abs(sol.y[0, -1] / melt_law(Vstar, k + e_loss, C_L0) - 1) < 1e-6
sol = integrate(evaporating, 25 * T, [C_L0])
assert abs(k * sol.y[0, -1] / (0.95 * C_f) - 1) < 1e-6

# Two zones: feed enters the outer half, the crystal grows from the inner
half = V_m / 2
x = half / exchange_time / Q       # exchanged volume per grown volume


def two_zones(V, c):
    inner, outer = c
    return [(x * (outer - inner) + r * outer - k * inner) / half,
            (C_f + x * (inner - outer) - r * outer) / half]


sol = integrate(two_zones, 30 * Vstar, [C_L0, C_L0])
inner_end, outer_end = sol.y[:, -1]
assert abs(inner_end * k / C_f - 1) < 1e-6
assert abs(outer_end / inner_end - (x + k) / (x + r)) < 1e-6
grid = np.linspace(0, 4 * Vstar, 401)
sol = integrate(two_zones, grid[-1], [C_L0, C_L0], t_eval=grid)
mixing_error = np.max(np.abs(sol.y[0] / melt_law(grid, k, C_L0) - 1))

# Sizes for the example
sulfur_mg = stored * 1e18 / N_A * molar_S * 1e3
host_atoms = 2 * rho_l / molar_InP * N_A
short_feed = partial_law(3 * Vstar, 0.99) / melt_law(3 * Vstar, k, C_L0) - 1
solid_length = np.sqrt(D_solid * 3 * T)

print("INPUTS (rough or round), S-doped InP")
print(f"solid, liquid density: {rho_s:.2f}, {rho_l:.2f} g/cm^3")
print(f"density ratio r: {r:.4f}")
print(f"melt volume: {V_m:.0f} cm^3; melt mass: {V_m*rho_l/1e3:.2f} kg")
print(f"k (per volume): {k:.2f}; kappa = k/r (per mass): {k/r:.4f}")
print(f"feed concentration C_f: {C_f:.2f} x 1e18 cm^-3")
print(f"crystal, crucible diameter: {crystal_diameter:.1f}, "
      f"{crucible_diameter:.1f} cm")
print(f"crystal cross-section: {area:.2f} cm^2")
print(f"growth rate: {growth_rate*3600:.2f} cm/h")
print("MAIN RESULTS")
print(f"volume scale V*: {Vstar:.1f} cm^3")
print(f"length scale V*/A: {Vstar/area:.2f} cm")
print(f"time scale: {T/3600:.2f} h")
print(f"melt limit C_f/k: {C_f/k:.3f} x 1e18 cm^-3")
print(f"initial melt C_L0 = C_f/r: {C_L0:.3f} x 1e18 cm^-3")
print("V/V*, V (cm^3), length (cm), C_L, C_s (1e18 cm^-3)")
for s in (0.0, 0.5, 1.0, 2.0, 3.0):
    c = melt_law(s * Vstar, k, C_L0)
    print(f"{s:.1f}  {s*Vstar:7.1f}  {s*Vstar/area:6.2f}  "
          f"{c:.3f}  {k*c:.3f}")
print(f"initial crystal shortfall: {100*(1-k*C_L0/C_f):.2f} %")
print(f"volume to within 5 %: {V_eps:.1f} cm^3")
print(f"length to within 5 %: {V_eps/area:.2f} cm")
print(f"atoms to be stored in melt: {stored*1e18:.3e}")
print(f"same as sulfur mass for preloading: {sulfur_mg:.2f} mg")
print(f"limit for liquid feed, same number per liquid volume: "
      f"{r*C_f/k:.3f} x 1e18 cm^-3")
print("BATCH COMPARISON, 80 % of the charge frozen")
print(f"grown volume: {V_batch:.1f} cm^3")
print(f"batch crystal C_s: {k*partial_law(V_batch, 0.0):.3f} x 1e18 cm^-3")
print(f"replenished crystal C_s: {k*melt_law(V_batch, k, C_L0):.3f}"
      " x 1e18 cm^-3")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"layer thickness: {delta:.3f} cm; liquid D: {D_liquid:.1e} cm^2/s")
print(f"k_eff with diffusion layer: {k_eff:.4f}")
print(f"V* with k_eff: {V_m/k_eff:.1f} cm^3")
print(f"melt limit with k_eff: {C_f/k_eff:.3f} x 1e18 cm^-3")
print(f"assumed renewal time of half the melt: {exchange_time:.0f} s")
print(f"exchanged volume per grown volume: {x:.2f}")
print(f"largest transient error from mixing: {100*mixing_error:.2f} %")
print(f"final outer/inner melt ratio: {outer_end/inner_end:.4f}")
print(f"1 % feed shortage, change of C_s at 3 V*: {100*short_feed:.2f} %")
print(f"melt volume lost by then: {r*0.01*3*Vstar:.2f} cm^3")
print(f"loss velocity lowering crystal limit by 5 %: {h_loss:.2e} cm/s")
print(f"assumed solid D: {D_solid:.1e} cm^2/s")
print(f"solid diffusion length in 3 time scales: {solid_length:.4f} cm")
print(f"assumed expansion: {expansion:.1e} 1/K; cooling: {cooling:.0f} K")
print(f"volume contraction on cooling: {300*expansion*cooling:.2f} %")
print(f"dopant per host atom in final melt: {C_f/k*1e18/host_atoms:.2e}")
print("success")
```

Output:

```
INPUTS (rough or round), S-doped InP
solid, liquid density: 4.80, 5.05 g/cm^3
density ratio r: 0.9505
melt volume: 200 cm^3; melt mass: 1.01 kg
k (per volume): 0.50; kappa = k/r (per mass): 0.5260
feed concentration C_f: 2.00 x 1e18 cm^-3
crystal, crucible diameter: 7.5, 12.0 cm
crystal cross-section: 44.18 cm^2
growth rate: 1.00 cm/h
MAIN RESULTS
volume scale V*: 400.0 cm^3
length scale V*/A: 9.05 cm
time scale: 9.05 h
melt limit C_f/k: 4.000 x 1e18 cm^-3
initial melt C_L0 = C_f/r: 2.104 x 1e18 cm^-3
V/V*, V (cm^3), length (cm), C_L, C_s (1e18 cm^-3)
0.0      0.0    0.00  2.104  1.052
0.5    200.0    4.53  2.850  1.425
1.0    400.0    9.05  3.303  1.651
2.0    800.0   18.11  3.743  1.872
3.0   1200.0   27.16  3.906  1.953
initial crystal shortfall: 47.40 %
volume to within 5 %: 899.6 cm^3
length to within 5 %: 20.36 cm
atoms to be stored in melt: 3.792e+20
same as sulfur mass for preloading: 20.19 mg
limit for liquid feed, same number per liquid volume: 3.802 x 1e18 cm^-3
BATCH COMPARISON, 80 % of the charge frozen
grown volume: 168.3 cm^3
batch crystal C_s: 2.256 x 1e18 cm^-3
replenished crystal C_s: 1.378 x 1e18 cm^-3
NEGLECTED EFFECTS (rough inputs)
layer thickness: 0.020 cm; liquid D: 5.0e-05 cm^2/s
k_eff with diffusion layer: 0.5249
V* with k_eff: 381.0 cm^3
melt limit with k_eff: 3.810 x 1e18 cm^-3
assumed renewal time of half the melt: 600 s
exchanged volume per grown volume: 13.58
largest transient error from mixing: 0.87 %
final outer/inner melt ratio: 0.9690
1 % feed shortage, change of C_s at 3 V*: 0.97 %
melt volume lost by then: 11.41 cm^3
loss velocity lowering crystal limit by 5 %: 4.69e-06 cm/s
assumed solid D: 1.0e-09 cm^2/s
solid diffusion length in 3 time scales: 0.0099 cm
assumed expansion: 4.6e-06 1/K; cooling: 1000 K
volume contraction on cooling: 1.38 %
dopant per host atom in final melt: 9.59e-05
success
```
